# Vacancy mobility averaged over dopant arrangements frozen in at sintering

Suppose the oxygen-vacancy mobility of a doped oxide is wanted at 773 K, and a Monte Carlo run at 773 K moves dopants and vacancies alike until both are in equilibrium. In the 32-cation cell of the model below this gives \(2.05\times10^{-6}\) cm²/(V s). The model's dopants, however, stopped moving far above 773 K. With the dopants held as sintering left them, the mobility is \(2.96\times10^{-6}\) cm²/(V s). The first calculation is 31% too low in this cell, and much further off in a larger one, because it lets the dopants gather into traps that they have no time to form. More sampling does not help, since the run converges to the wrong average.

## The two distributions

Let \(c\) be the set of cation sites occupied by dopants, \(v\) the set of vacant anion sites and \(E(c,v)\) the energy. In the algebra \(k_B=e=1\), so temperatures are energies. A dopant has charge \(-1\) and a vacancy \(+2\) relative to the perfect crystal, so neutrality requires two dopants per vacancy.

Assume that everything is in equilibrium down to a temperature \(T_s\), that dopants are immobile below it, and that vacancies equilibrate at every temperature. At \(T_s\) the joint probability is proportional to \(e^{-E(c,v)/T_s}\). Summing over the vacancies gives the law of the dopants alone,

\[
P_s(c)=\frac{Y(c;T_s)}{\sum_{c'}Y(c';T_s)},\qquad Y(c;T)=\sum_v e^{-E(c,v)/T}.
\]

On cooling to \(T\), \(c\) does not change, so its probability remains \(P_s(c)\). The vacancies adjust within each arrangement:

\[
P(c,v)=P_s(c)\,\pi(v|c),\qquad \pi(v|c)=\frac{e^{-E(c,v)/T}}{Y(c;T)} .
\]

The denominator \(Y(c;T)\) belongs to one arrangement. Using one common denominator for all arrangements would weight the dopants by \(Y(c;T_s)\,Y(c;T)\), which is neither the frozen law nor the equilibrium at \(T\).

Dopants without direct interaction are still correlated through \(Y\). Let each dopant–vacancy neighbour pair lower the energy by \(B\), and set \(x=B/T_s\). For a single vacancy, compare two dopants adjacent to the same anion site with two dopants adjacent to different sites. The two anion sites concerned contribute \(e^{2x}+1\) in the first case and \(2e^{x}\) in the second. The difference is \((e^x-1)^2>0\), so sharing is favoured. For \(B=0.25\) eV and \(T_s=0.1528\) eV, \(x=1.64\) and the difference is about 17 per shared anion site, where an unbound site contributes 1. Neighbouring cations in fluorite share two anion sites, so a neighbouring dopant pair gains about 34. As \(T_s\to\infty\), \(x\to0\) and the dopants become random.

## Sampling the frozen arrangements

A Monte Carlo move picks the species with a fixed probability, then one particle of it and one new site of its sublattice, both uniformly. For a dopant this is an exchange with a host cation. Occupied sites are refused; other moves are accepted with probability \(A=\min(1,e^{-\Delta E/T_s})\). The reverse move is proposed equally often, and

\[
e^{-E/T_s}\min\!\left(1,e^{-(E'-E)/T_s}\right)=\min\!\left(e^{-E/T_s},e^{-E'/T_s}\right)
\]

is symmetric in the two states. This is detailed balance for the joint law. Any state can be reached from any other through moves to empty sites, so long-run frequencies converge to that law, and recording \(c\) while ignoring \(v\) samples \(P_s(c)\).

The full procedure is:

1. Run exchanges and vacancy moves at \(T_s\), and store dopant arrangements.
2. In each stored arrangement, switch off the exchanges and bring the vacancies to equilibrium at \(T\).
3. Compute the mobility in that arrangement.
4. Average the mobilities with equal weights. The sampling has already supplied \(P_s\).

## Mobility in one arrangement

Let a hop take the vacancy state \(v\) to \(v'\) with displacement \(d\) along \(x\). Its saddle energy is taken as

\[
E^\ddagger=\tfrac12(E_v+E_{v'})+E_{\rm hop}+n_{\rm edge}E_{\rm edge},
\]

where \(n_{\rm edge}\) counts dopants among the two cations between which the ion passes. The rate is \(w_{vv'}=\nu e^{-(E^\ddagger-E_v)/T}\). Hence

\[
k=\pi_v w_{vv'}=\frac{\nu e^{-E^\ddagger/T}}{Y(c;T)}=\pi_{v'}w_{v'v},
\]

the same in both directions. The form makes sense only if the saddle lies above both end states. In the small cell of the example the lowest barrier is 0.10 eV, so it does. In the larger cell used later it can fail: a vacancy that leaves two vacancy neighbours for a site with two more dopants gains 1.30 eV, and its barrier would be \(0.55-0.65=-0.10\) eV. Such a starting state carries 0.8 eV of repulsion, a Boltzmann factor of about \(6\times10^{-6}\) at 773 K, so these hops are rare and are left uncorrected there.

A field \(F\) along \(x\) lowers the energy of a charge 2 at the midpoint of the hop by \(2F\cdot d/2=Fd\). The forward rate is multiplied by \(e^{Fd/T}\) and the backward rate by \(e^{-Fd/T}\). Write the stationary distribution as \(p_v=\pi_v(1+h_v)\), with \(h\) of first order in \(F\). The net flow from \(v\) to \(v'\) is, to first order,

\[
J=k\left[(1+h_v)\left(1+\tfrac{Fd}{T}\right)-(1+h_{v'})\left(1-\tfrac{Fd}{T}\right)\right]
= k\left[\tfrac{2Fd}{T}+h_v-h_{v'}\right].
\]

Setting \(h=-(2F/T)f\) gives

\[
J=\frac{2F}{T}\,k\,(d+f_{v'}-f_v),\qquad \sum_{v'}k\,(d+f_{v'}-f_v)=0 .
\]

The second equation states that no probability accumulates in \(v\). It is also the condition for a minimum of

\[
Q[f]=\sum_{\rm hops}k\,(d+f_{v'}-f_v)^2 ,
\]

with each undirected hop counted once, because \(\partial Q/\partial f_v=-2\sum_{v'}k(d+f_{v'}-f_v)\).

With \(n\) vacancies, the drift velocity per vacancy is

\[
U=\frac1n\sum_{\rm hops}Jd=\frac{2F}{nT}\sum_{\rm hops}k\,d\,(d+f_{v'}-f_v).
\]

Collecting the terms that contain a given \(f_v\) shows that

\[
\sum_{\rm hops}k(f_{v'}-f_v)(d+f_{v'}-f_v)=-\sum_v f_v\sum_{v'}k(d+f_{v'}-f_v)=0 .
\]

This zero may be added to the sum in \(U\), which completes the square:

\[
U=\frac{2F}{T}D,\qquad D=\frac1n\min_f Q[f],\qquad \mu(c;T)=\frac UF=\frac{2D(c;T)}{T}.
\]

\(D\) is the collective diffusivity per vacancy. It includes blocking, repulsion and the tendency to hop back into a trap. The frozen average is

\[
\mu(T)=\frac2T\sum_cP_s(c)\,D(c;T),
\]

with \(D\) averaged over the three cubic axes.

**A solvable limit.** Remove the dopants and keep only the exclusion of double occupation. If vacancy A cannot hop along \(+x\) because B is there, B cannot hop along \(-x\) because of A. The blocked displacements cancel in every state, so \(f=0\) solves the stationarity condition. For two vacancies on 64 sites, a given neighbour site is occupied with probability \(1/63\), and with hop length \(b\)

\[
D=\nu b^2e^{-E_{\rm hop}/T}\left(1-\tfrac1{63}\right).
\]

For \(E_{\rm hop}=0.55\) eV, \(T=0.06661\) eV, \(\nu=10^{13}\) s⁻¹ and \(b=2.7\) Å, this gives \(\mu=2D/T=5.59\times10^{-5}\) cm²/(V s). The program reproduces this value, which checks the rates and the normalization. Because \(f=0\) here, the minimization itself is not exercised; the weak-field drift test described below does that.

## Errors of the method

**Linear solver.** Define \((Lf)_v=\sum_{v'}k(f_v-f_{v'})\) and \(s_v=\sum_{v'}kd\). Stationarity reads \(Lf=s\), which conjugate gradients solve. Suppose the iteration stops at \(f+\epsilon\) with residual \(r=s-L(f+\epsilon)=-L\epsilon\). The terms of \(Q\) linear in \(\epsilon\) vanish at the minimum, so

\[
Q[f+\epsilon]-Q[f]=\sum_{\rm hops}k(\epsilon_{v'}-\epsilon_v)^2=\epsilon^{T}L\epsilon\le\frac{|r|^2}{\lambda_2},
\]

where \(\lambda_2\) is the smallest nonzero eigenvalue of \(L\). In exact arithmetic an unfinished solution therefore overestimates \(D\), by an amount quadratic in the residual. States of high energy are connected to the rest only through small \(k\). They can make \(\lambda_2\) small while \(D\) hardly changes, and then a small residual alone is no guarantee.

**Sampling.** If \(D\) has relative spread \(\sigma\) between arrangements, \(M\) independent snapshots give a relative standard error \(\sigma/\sqrt M\). Successive snapshots may be correlated, so the error is taken from the scatter of means over long blocks. This is valid when a block is much longer than the correlation time.

**Wrong ensemble.** Let \(R(c)=Y(c;T)/Y(c;T_s)\), and let \(\langle\cdot\rangle\) be the average over \(P_s\). Since \(P_sR\) is proportional to \(Y(c;T)\), letting the dopants re-equilibrate gives

\[
D_{\rm re}=\frac{\langle RD\rangle}{\langle R\rangle}=\langle D\rangle+\frac{{\rm Cov}(R,D)}{\langle R\rangle}.
\]

The bias vanishes for \(T=T_s\), where \(R=1\). It is negative when arrangements that bind vacancies well also conduct poorly.

**Finite cell.** The formula averages closed periodic cells, each with the same number of vacancies. In a crystal, neighbouring regions exchange vacancies and carry current in series as well as side by side. The small-cell average is thus an estimate of the bulk value, and its error must be found by enlarging the cell.

## A fluorite electrolyte

The cell has 32 cation sites with 4 dopants (12.5%) and 64 anion sites with 2 vacancies. The lattice constant is 5.4 Å. A dopant–vacancy neighbour pair has energy \(-0.25\) eV, a vacancy–vacancy neighbour pair \(+0.40\) eV, and \(E_{\rm edge}=0.15\) eV. Dopants have no direct interaction. Sintering is at 1773 K and use at 773 K.

There are \(\binom{32}{4}=35\,960\) dopant arrangements, which symmetry reduces to 71 classes, and \(\binom{64}{2}=2016\) vacancy states in each. The average can therefore be enumerated and the sampling tested against it:

- Enumeration gives \(\mu=2.957\times10^{-6}\) cm²/(V s), and swap Monte Carlo gives \((2.943\pm0.009)\times10^{-6}\). They differ by 1.5 standard errors.
- Among classes with probability above 2%, the sampled frequencies deviate from \(P_s\) by at most 2.6 standard errors. From the frequencies of random dopants they deviate by up to 16.

The spread between arrangements is \(\sigma=0.60\), so a 1% error needs \((0.596/0.01)^2\approx3600\) independent snapshots of this cell.

Association changes in two stages. A vacancy has on average 1.32 dopant neighbours at sintering and 1.88 at 773 K with frozen dopants. It would have 2.22 if the dopants followed. In this cell about 60% of the total increase thus needs no dopant motion (about a third in the 256-cation cell below), which is why the vacancies must be re-equilibrated in step 2.

The ratio of frozen to re-equilibrated mobility is 1.44 at 773 K and 1.61 at 673 K. The apparent activation energy of \(D\) between these temperatures is 0.82 eV with frozen dopants and 0.87 eV with re-equilibrated ones. Both exceed the bare 0.55 eV.

One could also obtain one ensemble from snapshots of the other by weighting with \(R\). The useful fraction of snapshots, \(\langle R\rangle^2/\langle R^2\rangle\), is 0.36 here. If a cell eight times larger behaved like eight independent small ones, \(R\) would be a product of eight independent factors, and the useful fraction would fall to \(0.36^8\approx3\times10^{-4}\). Independence is only an assumption, but the estimate suggests that reweighting is a small-cell tool.

## Larger cells

The number of vacancy states soon forbids the linear solve. Kinetic Monte Carlo replaces it: a hop is chosen with probability proportional to its rate, and time advances by the mean residence time, the inverse of the total rate. Using the mean instead of a random waiting time leaves the long-time drift unchanged. A field is applied, and \(D=UT/(2F)\).

The field must be strong enough for drift to stand out from diffusion. With \(Fb/T=0.2\), it is \(0.2\times0.0666/2.7\) V/Å \(=0.49\) MV/cm. Two tests were made in an arrangement of the most probable class. In a weak field, the drift from the full rate equations equals \(2FD/T\) to the digits printed. At 0.49 MV/cm, kinetic Monte Carlo gives \(1.004\pm0.011\) times the drift from the rate equations. The response there is 2.8% above linear.

A cell with 256 cations and the same composition gives \((2.29\pm0.08)\times10^{-6}\) cm²/(V s) at this field, 23% below the small cell. The quoted error treats the stored arrangements as independent. The field curvature, if similar in the large cell, has the opposite sign and does not explain the drop. The small-cell value is therefore not converged to bulk, although the comparison of ensembles within that cell stands. The ratio 1.44 is not converged either. Four dopants can form only a small cluster. In the 256-cation cell, dopants that stay mobile at 773 K reach about 5 dopant neighbours each instead of about 1.9, a vacancy has about 3.5 dopant neighbours instead of 2.1, and the mobility falls to roughly \(0.2\times10^{-6}\) cm²/(V s), a ratio near 11. Nothing in this model opposes such clustering, since the dopants have no direct repulsion, so neither 1.44 nor 11 should be read as the ratio for a real oxide.

## The model beside a real electrolyte

The parameters are round values in the rough regime of gadolinia-doped ceria. The vacancy density is \(1.59\times10^{21}\) cm⁻³, so the small-cell conductivity is

\[
2e\,n_v\,\mu=2(1.602\times10^{-19})(1.59\times10^{21})(2.96\times10^{-6})\approx1.5\times10^{-3}\ \text{S/cm}.
\]

Good ceramics of this kind reach very roughly 5 to 10 mS/cm near 773 K, so the model conducts several times too poorly. The simulation field is far from typical: 1 V across 10 µm is only 0.001 MV/cm. Real furnaces also break the assumption of a sudden quench. With a cation hop barrier of 5 eV, a rough value, a cation makes about 1100 hops in 5 h at 1773 K and about \(10^{-11}\) in ten years at 773 K. Freezing is sound in use, but slow cooling shifts \(T_s\). Take the freeze-in temperature \(T_f\) as the one below which one hop per cation remains:

\[
\frac1q\int^{T_f}\nu e^{-E_c/T}\,dT=1,
\]

where \(E_c\) is the cation barrier and \(q\) the cooling rate. For 5 K/min, \(T_f=1605\) K, which then takes the place of the furnace temperature in \(P_s\). The value is sensitive to the inputs. Counting \(\nu\) once for each of the 12 neighbouring cation sites gives 1506 K, and \(E_c=5.5\) eV gives 1761 K. With 6 eV a cation makes fewer than two hops in 5 h at 1773 K, and the dopants do not reach equilibrium in the furnace at all. This assumes that one hop per cation is enough to rearrange the dopants; if several are needed, they freeze in at a higher temperature.

The effects compare as follows, each relative to the small-cell value \(2.96\times10^{-6}\) cm²/(V s) with all else held fixed, except that the larger cell was run at the simulation field.

| Change | Effect on \(\mu\) |
|---|---|
| Random dopants | +15% |
| Dopants re-equilibrated at 773 K | −31% |
| Freeze-in at 1605 K | −3% |
| 256-cation cell | −23% |
| Point charges, dielectric constant 25 | factor 2.2 |
| Tunnelling, leading correction | +1.6% |

The tunnelling entry is the leading factor \(1+(h\nu/T)^2/24\) on the hop rate, where \(h\) is here Planck's constant and the frequency at the barrier top is assumed equal in size to \(\nu\). The point-charge entry replaces all pair energies by periodic Coulomb energies, keeps the hop and edge barriers, and raises a saddle to the higher end state where it would otherwise lie below it. The point-charge entry is the largest uncertainty in the table. The frozen mobility still exceeds the re-equilibrated one, but by a factor of 1.19 instead of 1.44. The sign of the ensemble error thus survives this change of model, while its size does not. Grain boundaries, electronic conduction and lattice relaxation beyond pair energies are left out and have not been sized. The numerical output below lists the values, apart from the neighbour counts and re-equilibrated estimate for the large cell and the variants of the cation rate.

## Values computed for the example and the checks

```
Lattice constant: 5.4 angstrom
Dopant-vacancy neighbour energy: -0.25 eV
Vacancy-vacancy neighbour energy: 0.4 eV
Hop barrier between equal sites: 0.55 eV
Extra barrier per edge dopant: 0.15 eV
Attempt frequency: 1e+13 1/s
Sintering temperature: 1773 K
Temperature of use: 773 K
Second low temperature: 673 K
kT at sintering: 0.1528 eV
kT in use: 0.06661 eV
Dopant arrangements in small cell: 35960
Symmetry classes: 71
Vacancy states per arrangement: 2016
Lowest hop barrier in the model: 0.1 eV
Mobility without dopants or vacancy repulsion: 5.59e-05 cm^2/(V s)
Mobility, random dopants: 3.389e-06 cm^2/(V s)
Mobility, frozen dopants, enumeration: 2.957e-06 cm^2/(V s)
Same in angstrom units: 2.957e+10 angstrom^2/(V s)
Mobility, frozen dopants, swap Monte Carlo: 2.943e-06 cm^2/(V s)
Its standard error: 9.242e-09 cm^2/(V s)
Mobility if dopants re-equilibrate (wrong): 2.05e-06 cm^2/(V s)
Ratio frozen/re-equilibrated in use: 1.442
Ratio frozen/re-equilibrated at second temperature: 1.606
Activation energy of D, frozen: 0.8211 eV
Activation energy of D, re-equilibrated: 0.8693 eV
Relative spread of D between arrangements: 0.596
Independent snapshots for 1% error: 3552
Useful fraction if reweighted to use temperature: 0.3587
Largest class deviation from exact law: 2.644 standard errors
Largest class deviation from random law: 16.48 standard errors
Dopant neighbours per vacancy at sintering: 1.324
Dopant neighbours per vacancy in use, frozen: 1.883
Dopant neighbours per vacancy, re-equilibrated: 2.224
Vacancy density: 1.588e+21 1/cm^3
Conductivity, frozen: 0.001504 S/cm
Weak-field drift/Einstein prediction: 1
Kinetic Monte Carlo/master equation drift: 1.004
Its standard error: 0.01128
Response at simulation field/linear response: 1.028
Simulation field: 0.4934 MV/cm
Cation hop barrier: 5 eV
Cooling rate: 5 K/min
Cation hops in 5 h at sintering: 1103
Cation hops in 10 years of use: 7.943e-12
Freeze-in temperature: 1605 K
Mobility with that freeze-in temperature: 2.867e-06 cm^2/(V s)
Mobility in 256-cation cell at simulation field: 2.285e-06 cm^2/(V s)
Its standard error: 7.782e-08 cm^2/(V s)
Dielectric constant for point charges: 25
Mobility with point charges, frozen: 6.507e-06 cm^2/(V s)
Ratio frozen/re-equilibrated, point charges: 1.193
Tunnelling factor of hop rate: 1.016
```
